# Four waves at W, three waves at K: nearly free electrons on an fcc lattice

## 1. Result and conventions

**Crystal.** Indium is modelled as a slightly distorted fcc crystal with one atom per primitive cell. Sections 2–5 set the distortion to zero; section 7 restores it.

**Units.** Wave vectors are in units of $2\pi/a$, with $a$ the edge of the cubic cell. Kinetic energies are in units of
$$t=\frac{\hbar^2}{2m}\left(\frac{2\pi}{a}\right)^2 .$$

**Potential.** The electron moves in a local, real potential $V(\mathbf r)=\sum_{\mathbf G}V_{\mathbf G}e^{i\mathbf G\cdot\mathbf r}$ with the full cubic point symmetry about an atom at the origin.

- Reality gives $V_{-\mathbf G}=V_{\mathbf G}^*$, and inversion gives $V_{-\mathbf G}=V_{\mathbf G}$. Hence every $V_{\mathbf G}$ is real.
- Cubic symmetry makes $V_{\mathbf G}$ equal for all eight vectors $(\pm1,\pm1,\pm1)$, and equal for all six vectors of type $(\pm2,0,0)$.
- The zero of energy is chosen so that $V_{000}=0$.
- Shorthand: $p=V_{111}$, $q=V_{200}$. Either sign is allowed for both.

Spin-orbit coupling is left out, so each level below holds two spin states.

**Result.** To first order in the potential, with $e_W=\tfrac54t$ and $e_K=\tfrac98t$:

| Point | Levels |
|---|---|
| W | $e_W+q+2p$, $\;e_W+q-2p$, $\;e_W-q$ (twice, the doublet $W_3$) |
| K | $e_K-q$, $\;e_K+\tfrac q2\pm\sqrt{\tfrac{q^2}{4}+2p^2}$ |

## 2. Which waves are degenerate

The reciprocal lattice of fcc consists of the integer triples $(h,k,l)$ that are all even or all odd. A Bloch state at $\mathbf k$ mixes the plane waves $\mathbf k-\mathbf G$.

**Point W** $=(1,\tfrac12,0)$.

- All-even $\mathbf G$: the components are (odd, $\tfrac12$ + even, even). The smallest squared length is $1+\tfrac14=\tfrac54$, reached by $(\pm1,\tfrac12,0)$.
- All-odd $\mathbf G$: the components are (even, $\tfrac12$ + odd, odd). The smallest squared length is again $\tfrac54$, reached by $(0,-\tfrac12,\pm1)$.
- The next squared length in both classes is $\tfrac94+1=\tfrac{13}4$.

So four waves share the energy $e_W=\tfrac54t$, and the next ones lie $2t$ higher:
$$\mathbf k_1=(1,\tfrac12,0),\quad \mathbf k_2=(-1,\tfrac12,0),\quad \mathbf k_3=(0,-\tfrac12,1),\quad \mathbf k_4=(0,-\tfrac12,-1).$$

**Point K** $=(\tfrac34,\tfrac34,0)$.

- All-even $\mathbf G$: the first two components are $\tfrac34,-\tfrac54,\dots$ and the third is even. The smallest squared length is $\tfrac98$, the next is $\tfrac{25}{16}+\tfrac9{16}=\tfrac{17}8$.
- All-odd $\mathbf G$: the first two components are $-\tfrac14,\tfrac74,\dots$ and the third is odd. The smallest squared length is $\tfrac1{16}+\tfrac1{16}+1=\tfrac98$, the next is $\tfrac{49}{16}+\tfrac1{16}+1=\tfrac{33}8$.

So three waves share the energy $e_K=\tfrac98t$, and the next ones lie $t$ higher:
$$\mathbf k_1=(\tfrac34,\tfrac34,0),\quad \mathbf k_2=(-\tfrac14,-\tfrac14,1),\quad \mathbf k_3=(-\tfrac14,-\tfrac14,-1).$$
The last two are points of type U. K and U therefore differ by a reciprocal lattice vector, up to a symmetry operation, and have the same levels.

## 3. Route A: secular determinant in momentum space

Insert $\psi=\sum_i c_ie^{i\mathbf k_i\cdot\mathbf r}$ into the Schrödinger equation and compare coefficients. First-order degenerate perturbation theory keeps the waves of the degenerate set. With $\lambda=E-e$,
$$\lambda c_i=\sum_{j\neq i}V_{\mathbf k_i-\mathbf k_j}\,c_j .$$

### A1. Point W

Differences of wave vectors:

- $\mathbf k_1-\mathbf k_2=(2,0,0)$ and $\mathbf k_3-\mathbf k_4=(0,0,2)$: coefficient $q$.
- $\mathbf k_1-\mathbf k_3=(1,1,-1)$, $\mathbf k_1-\mathbf k_4=(1,1,1)$, $\mathbf k_2-\mathbf k_3=(-1,1,-1)$, $\mathbf k_2-\mathbf k_4=(-1,1,1)$: coefficient $p$.

The secular equation is
$$\det\begin{pmatrix}A&B\\B&A\end{pmatrix}=0,\qquad A=\begin{pmatrix}\lambda&-q\\-q&\lambda\end{pmatrix},\quad B=-p\begin{pmatrix}1&1\\1&1\end{pmatrix}.$$

Add the second block row to the first, then subtract the first block column from the second. Neither step changes the determinant, and the matrix becomes block triangular:
$$\det\begin{pmatrix}A&B\\B&A\end{pmatrix}=\det(A+B)\,\det(A-B).$$

The two factors are differences of squares:
$$\det(A+B)=(\lambda-p)^2-(q+p)^2=(\lambda-q-2p)(\lambda+q),$$
$$\det(A-B)=(\lambda+p)^2-(q-p)^2=(\lambda-q+2p)(\lambda+q).$$

Their product is
$$(\lambda+q)^2\left[(\lambda-q)^2-4p^2\right]=0 .$$

The roots are $\lambda=-q$ (twice) and $\lambda=q\pm2p$.

### A2. Point K

Differences: $\mathbf k_1-\mathbf k_2=(1,1,-1)$ and $\mathbf k_1-\mathbf k_3=(1,1,1)$ give $p$; $\mathbf k_2-\mathbf k_3=(0,0,2)$ gives $q$. Hence
$$\det\begin{pmatrix}\lambda&-p&-p\\-p&\lambda&-q\\-p&-q&\lambda\end{pmatrix}=\lambda^3-(2p^2+q^2)\lambda-2p^2q=0 .$$

Insert $\lambda=-q$: $-q^3+2p^2q+q^3-2p^2q=0$. So $\lambda+q$ is a factor, and division gives
$$(\lambda+q)(\lambda^2-q\lambda-2p^2)=0 .$$

The roots are $\lambda=-q$ and $\lambda=\tfrac q2\pm\sqrt{\tfrac{q^2}4+2p^2}$.

## 4. Route B: standing waves and their densities in real space

This route builds standing waves from mirror and rotation symmetry and averages the potential over their densities. No secular determinant is used.

Let $x,y,z$ be the Cartesian coordinates multiplied by $2\pi/a$. The two shells of the potential read
$$V=8p\cos x\cos y\cos z+2q(\cos2x+\cos2y+\cos2z).$$

Other shells drop out: the densities below contain constants and Fourier terms of these two shells, and different Fourier terms are orthogonal. Let $\langle f\rangle$ be the average over the cubic cell, $0\le x,y,z\le2\pi$. States are normalised to $\langle|\psi|^2\rangle=1$.

All waves of a set have kinetic energy $e$, so every normalised combination has the mean energy
$$E=e+\langle V|\psi|^2\rangle .$$

### B1. Point W

The mirrors $x\to-x$ and $z\to-z$ map the set of four waves onto itself and leave $V$ unchanged. States of different mirror parity are therefore not coupled by $V$. The set splits into

- odd in $x$, even in $z$: $\;s_1=\sqrt2\,e^{iy/2}\sin x$;
- even in $x$, odd in $z$: $\;s_2=\sqrt2\,e^{-iy/2}\sin z$;
- even in both: $\;\sqrt2\,e^{iy/2}\cos x\;$ and $\;\sqrt2\,e^{-iy/2}\cos z$.

**Doublet.** The density of $s_1$ is $2\sin^2x=1-\cos2x$. Since $\langle V\rangle=0$,
$$\langle V|s_1|^2\rangle=-2q\langle\cos^22x\rangle=-q .$$

The twofold rotation $C:(x,y,z)\to(z,-y,x)$ leaves $V$ unchanged and exchanges $s_1$ and $s_2$. So $s_2$ has the same energy.

The pair is irreducible: $s_1$ and $s_2$ have different parity under $x\to-x$, so a one-dimensional invariant subspace would have to be spanned by one of them, but $C$ exchanges them. The point group of W is $D_{2d}$, which has a single two-dimensional representation, labelled $W_3$. The level $e_W-q$ is this doublet.

**Singlets.** $C$ also exchanges the two cosine states. Their combinations even and odd under $C$ are
$$\psi_\pm=e^{iy/2}\cos x\pm e^{-iy/2}\cos z .$$

They have different $C$ parity, so $V$ does not couple them. Their densities are
$$|\psi_\pm|^2=\cos^2x+\cos^2z\pm2\cos x\cos y\cos z ,$$
with average $\tfrac12+\tfrac12\pm0=1$. The two parts of the potential contribute as follows.

- $q$ part: $\cos^2x=\tfrac12(1+\cos2x)$ gives $2q\cdot\tfrac12\cdot\tfrac12=\tfrac q2$, and $\cos^2z$ gives the same. Sum: $q$.
- $p$ part: $\pm16p\,\langle\cos^2x\cos^2y\cos^2z\rangle=\pm16p\cdot\tfrac18=\pm2p$.

Hence $E_\pm=e_W+q\pm2p$.

### B2. Point K

Put $s=(x+y)/4$. The three waves are $e^{3is}$ and $e^{-is}e^{\pm iz}$. The mirror $z\to-z$ separates them.

**Odd state.** $\sqrt2\,e^{-is}\sin z$ has the density $1-\cos2z$, so its energy is $e_K-q$ by the same average as above.

**Even states.** The even space is spanned by $u=e^{3is}$ and $w=\sqrt2\,e^{-is}\cos z$. Up to an overall phase, a normalised state is
$$\psi=\cos\theta\,u+e^{i\varphi}\sin\theta\,w ,$$
with density
$$|\psi|^2=\cos^2\theta+2\sin^2\theta\cos^2z+\sqrt2\sin2\theta\,\cos z\cos(x+y-\varphi).$$

Averages:

- $\langle V\cdot2\cos^2z\rangle=\langle V\cos2z\rangle=q$.
- In $\cos(x+y-\varphi)$ the part that survives against $\cos x\cos y$ is $\cos\varphi\cos x\cos y$. Hence $\langle V\cos z\cos(x+y-\varphi)\rangle=8p\cos\varphi\cdot\tfrac18=p\cos\varphi$.

The energy is
$$E-e_K=q\sin^2\theta+\sqrt2\,p\cos\varphi\sin2\theta=\frac q2-\frac q2\cos2\theta+\sqrt2\,p\cos\varphi\sin2\theta .$$

By the Rayleigh–Ritz principle the maximum and the minimum of the mean energy over a two-dimensional space are its two levels. For fixed $\varphi$ the extrema over $\theta$ are $\tfrac q2\pm\sqrt{\tfrac{q^2}4+2p^2\cos^2\varphi}$. They lie farthest apart at $\cos^2\varphi=1$, which gives
$$E=e_K+\frac q2\pm\sqrt{\frac{q^2}4+2p^2}.$$

## 5. What each route assumes

**Both routes**

- One electron in a periodic potential, without spin-orbit coupling.
- $p$ and $q$ small against the distance to the next waves: $2t$ at W, $t$ at K.
- Real coefficients, equal within each shell.

**Route A**

- It needs the pattern of matrix elements between the plane waves, with equal diagonal elements. A nonlocal potential with the same pattern gives the same roots, with its matrix elements in place of $p$ and $q$.
- It does not need the form of the eigenstates.

**Route B**

- It needs a local potential, because the energy is written as an average of $V$ over a density.
- It needs the mirrors and, at W, the rotation $C$ as symmetries of $V$.
- At K it needs the Rayleigh–Ritz principle for the pair that symmetry leaves coupled.

## 6. Consequences and a model calculation

**Sum rule.** The shifts add to zero at each point: $2q-2q$ at W, $q-q$ at K. This is the vanishing trace of the coupling matrix.

**Order of levels for $q>0$.**

- At W the doublet is lowest if $-q<q-2|p|$, that is $|p|<q$.
- At K the level $e_K-q$ is lowest if $\sqrt{q^2/4+2p^2}<\tfrac32q$, that is again $|p|<q$.

One condition thus governs both points.

**Numbers.** The indium model takes the assumed values $a=$ 4.7 Å, $V_{111}=$ 0.2 eV and $V_{200}=$ 0.3 eV. Then $t=$ 6.81 eV, and the ratios to $t$ are $p/t=$ 0.029 and $q/t=$ 0.044. The free-electron energies are $e_W=$ 8.51 eV and $e_K=$ 7.66 eV.

| Level | Shift from $e$ (eV) | Energy (eV) |
|---|---|---|
| W, $q+2p$ | 0.70 | 9.21 |
| W, $q-2p$ | -0.10 | 8.41 |
| $W_3$, $-q$ (twice) | -0.30 | 8.21 |
| K, upper root | 0.47 | 8.13 |
| K, lower root | -0.17 | 7.49 |
| K, $-q$ | -0.30 | 7.36 |

Here $|p|<q$, so $-q$ is the lowest shift at both points.

## 7. Restoring the slight distortion

Let the cell be stretched along $z$ to the length $c=ra$. Wave-vector components stay in units of $2\pi/a$ along $x,y$ and are counted in $2\pi/c$ along $z$. A squared $z$ component then enters the kinetic energy with the factor $1/r^2$. Tetragonal symmetry keeps the eight coefficients $V_{111}$ equal, while $q'=V_{002}$ may differ from $q=V_{200}=V_{020}$. The other waves are again taken to lie far away compared with the coefficients.

**W with its axis along $z$**, $(1,0,\tfrac12)$. The waves are $(\pm1,0,\tfrac12)$ and $(0,\pm1,-\tfrac12)$, all with energy $t\left(1+\tfrac1{4r^2}\right)$. The differences within the pairs are $(2,0,0)$ and $(0,2,0)$. The matrix is that of section 3, so the shifts remain $q\pm2p$ and $-q$ (twice).

**W with its axis along $y$.** The four-wave degeneracy moves to $(1,\tfrac12+d,0)$. Equal kinetic energies require
$$1+\left(\tfrac12+d\right)^2=\left(\tfrac12-d\right)^2+\frac1{r^2}\quad\Rightarrow\quad d=\frac12\left(\frac1{r^2}-1\right).$$

The pairs now couple through $q$ and $q'$:

- $c_1=-c_2$, $c_3=c_4=0$ gives $\lambda=-q$;
- $c_3=-c_4$, $c_1=c_2=0$ gives $\lambda=-q'$;
- $c_1=c_2$, $c_3=c_4$ gives $(\lambda-q)(\lambda-q')=4p^2$.

The former doublet splits by $|q-q'|$.

**K in the plane $z=0$.** The three-wave degeneracy moves to $(\xi,\xi,0)$ with
$$2\xi^2=2(1-\xi)^2+\frac1{r^2}\quad\Rightarrow\quad \xi=\frac12+\frac1{4r^2}.$$

The pair $\mathbf k_2,\mathbf k_3$ differs by $(0,0,2)$, so the K formulas hold with $q'$ in place of $q$.

For an assumed axis ratio $r=$ 1.08 and an assumed $V_{002}=$ 0.25 eV, the model gives $d=$ −0.0713, $\xi=$ 0.714 and a splitting of the former doublet of 0.050 eV. For $r=1$ and $q'=q$ the shifts $d=0$ and $\xi=\tfrac34$ return the cubic points, and the levels return to those of section 1.